# Formal charges, dipole moment and electron transfer in ammonia-borane: verification in Python

```python
# Result under test: formal charges N(+1), B(-1) in H3N-BH3 do not mean that
# one electron is transferred. The dipole mixes transfer with the fragments'
# own dipoles and polarization, so it does not determine the transfer alone.
# Atomic units; B at z=0, N at z=R; positive dipole = positive amine end.
# delta_rho = adduct electron density minus frozen NH3 and BH3 densities.
# q(z) = electrons gained on the boron side of the plane at z.
# t = electrons lost by NH3; p_D, p_A = polarization within NH3 and BH3.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import minimize
from pyscf import gto, scf, mp, lo, lib

lib.num_threads(1)
DEBYE = const.e * const.physical_constants["Bohr radius"][0] * const.c / 1e-21
ANGSTROM = const.physical_constants["Bohr radius"][0] * 1e10

angles_n = np.arange(3) * 2 * np.pi / 3
angles_b = angles_n + np.pi / 3
radial_n = np.column_stack([np.cos(angles_n), np.sin(angles_n)])
radial_b = np.column_stack([np.cos(angles_b), np.sin(angles_b)])


def atom_list(p):
    """p: B-N distance, N-H radius and height, B-H radius and height."""
    bn, rn, hn, rb, hb = p
    atoms = [("N", (0, 0, bn)), ("B", (0, 0, 0))]
    atoms += [("H", (rn * u[0], rn * u[1], bn + hn)) for u in radial_n]
    atoms += [("H", (rb * u[0], rb * u[1], hb)) for u in radial_b]
    return atoms


def build(atoms, basis):
    return gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)


def dipole_z(mf):
    return mf.dip_moment(unit="AU", verbose=0)[2]


# Two-level donor-acceptor bond: diagonalization against the closed formula
def two_level_transfer(gap, coupling):
    vec = np.linalg.eigh([[0.0, -coupling], [-coupling, gap]])[1][:, 0]
    return 2 * vec[1] ** 2


for gap, coupling in [(0.0, 0.3), (0.4, 0.3), (1.0, 0.1)]:
    formula = 1 - gap / np.sqrt(gap**2 + 4 * coupling**2)
    assert abs(two_level_transfer(gap, coupling) - formula) < 1e-12
model_gap, model_coupling = 0.4, 0.3
model_t = two_level_transfer(model_gap, model_coupling)

# Symmetric geometry optimization with analytic Hartree-Fock gradients
last_dm = [None]


def energy_gradient(p):
    mf = scf.RHF(build(atom_list(p), "6-31g*"))
    mf.conv_tol = 1e-10
    energy = mf.kernel(dm0=last_dm[0])
    assert mf.converged
    last_dm[0] = mf.make_rdm1()
    g = mf.nuc_grad_method().kernel()
    grad = np.array([g[0, 2] + g[2:5, 2].sum(),
                     np.sum(g[2:5, :2] * radial_n), g[2:5, 2].sum(),
                     np.sum(g[5:8, :2] * radial_b), g[5:8, 2].sum()])
    return energy, grad


start = np.array([3.2, 1.78, 0.66, 2.21, -0.57])
opt = minimize(energy_gradient, start, jac=True, method="BFGS",
               options={"gtol": 4e-4, "maxiter": 15})
assert np.max(np.abs(opt.jac)) < 1e-3
geom = opt.x
R = geom[0]
atoms = atom_list(geom)

# Adduct and frozen fragments in the larger basis
BASIS = "aug-cc-pvdz"


def run_hf(atom_subset):
    mf = scf.RHF(build(atom_subset, BASIS))
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


adduct = run_hf(atoms)
ammonia = run_hf([atoms[0]] + atoms[2:5])
borane = run_hf([atoms[1]] + atoms[5:8])
mu, mu_d, mu_a = map(dipole_z, (adduct, ammonia, borane))
mu_frozen = mu_d + mu_a
delta_mu = mu - mu_frozen

# Dipoles as energy derivatives in a weak field, with and without correlation
mol = adduct.mol
z_matrix = mol.intor("int1e_r")[2]
h_zero = adduct.get_hcore()
nuclear_z = np.dot(mol.atom_charges(), mol.atom_coords()[:, 2])
dm_zero = adduct.make_rdm1()


def field_energies(field):
    mf = scf.RHF(mol)
    mf._eri = adduct._eri
    mf.conv_tol = 1e-11
    mf.get_hcore = lambda *args: h_zero + field * z_matrix
    mf.kernel(dm0=dm_zero)
    assert mf.converged
    corr = mp.MP2(mf).kernel()[0]
    e_hf = mf.e_tot - field * nuclear_z
    return np.array([e_hf, e_hf + corr])


field = 0.002
mu_field, mu_mp2 = -(field_energies(field) - field_energies(-field)) / (2 * field)
assert abs(mu_field - mu) < 5e-4

# Real-space density change; threefold symmetry reduces the angular grid
n_r, n_angle, dz = 40, 12, 0.1
x, wx = np.polynomial.legendre.leggauss(n_r)
s_max = np.sqrt(14.0)
s = s_max * (x + 1) / 2
ws = wx * s_max / 2
radius = s**2
w_radius = radius * 2 * s * ws
phi = (np.arange(n_angle) + 0.5) * 2 * np.pi / (3 * n_angle)
w_plane = np.repeat(w_radius * 2 * np.pi / n_angle, n_angle)
px = np.outer(radius, np.cos(phi)).ravel()
py = np.outer(radius, np.sin(phi)).ravel()
z = np.arange(-14.0, R + 14.0, dz)
points = np.column_stack([np.tile(px, len(z)), np.tile(py, len(z)),
                          np.repeat(z, len(px))])


def density(mf):
    dm = mf.make_rdm1()
    out = np.empty(len(points))
    for i in range(0, len(points), 20000):
        ao = mf.mol.eval_gto("GTOval_sph", points[i:i + 20000])
        out[i:i + 20000] = np.sum((ao @ dm) * ao, axis=1)
    return out.reshape(len(z), len(px))


rho_d, rho_a = density(ammonia), density(borane)
delta_rho = density(adduct) - rho_d - rho_a
profile = delta_rho @ w_plane
q = cumulative_trapezoid(profile, z, initial=0)
delta_mu_planes = trapezoid(q, z)
assert abs(q[-1]) < 0.005
assert abs(delta_mu_planes - delta_mu) < 0.02
q_max = q.max()
z_max = z[q.argmax()]
q_mid = np.interp(R / 2, z, q)
assert 0 < q_max < 1

# Fragment weights divide the density change into transfer and polarization
weight_d = rho_d / np.maximum(rho_d + rho_a, 1e-200)
profile_d = (weight_d * delta_rho) @ w_plane
profile_a = ((1 - weight_d) * delta_rho) @ w_plane
t_density = -trapezoid(profile_d, z)
p_d = -trapezoid((z - R) * profile_d, z)
p_a = -trapezoid(z * profile_a, z)
assert abs(mu_frozen + t_density * R + p_d + p_a - mu) < 0.02
assert 0 < t_density < 1

# Intrinsic atomic orbitals: charges and sharing of the localized B-N pair
overlap = adduct.get_ovlp()
occupied = adduct.mo_coeff[:, adduct.mo_occ > 0]
iao = lo.orth.vec_lowdin(lo.iao.iao(mol, occupied), overlap)
slices = lo.iao.reference_mol(mol).aoslice_by_atom()[:, 2:4]


def atom_shares(orbitals):
    squares = (iao.T @ overlap @ orbitals) ** 2
    return np.array([squares[a:b].sum(axis=0) for a, b in slices])


charges = mol.atom_charges() - 2 * atom_shares(occupied).sum(axis=1)
assert abs(charges.sum()) < 1e-6
t_iao = charges[0] + charges[2:5].sum()
mu_points = np.dot(charges, mol.atom_coords()[:, 2])
localized = lo.PipekMezey(mol, occupied).kernel()
shares = atom_shares(localized)
bond = np.argmax(shares[0] * shares[1])
bond_on_borane = 2 * (shares[1, bond] + shares[5:8, bond].sum())
assert 0 < t_iao < 1 and 0 < bond_on_borane < 1
assert abs(bond_on_borane - t_iao) < 0.15
assert charges[0] < 0 < charges[2:5].min()

# The dipole lies below the full-charge value, yet overstates both transfers
naive_t = mu / R
assert 0 < mu_frozen < mu < R and mu_mp2 < R
assert naive_t > max(t_density, t_iao)

# Rough small-basis estimate of the correlation shift of R and its dipole effect.
# Fragments stay rigid; the three-point formula neglects the anharmonicity of
# the stretch, which makes the inward shift come out somewhat too small.
step = 0.15
scan_e, scan_mu = [], []
for shift in (-step, 0.0, step):
    moved = geom.copy()
    moved[0] += shift
    mf = scf.RHF(build(atom_list(moved), "6-31g*")).run(conv_tol=1e-10)
    scan_e.append(mf.e_tot + mp.MP2(mf).kernel()[0])
    scan_mu.append(dipole_z(mf))
curvature = (scan_e[0] - 2 * scan_e[1] + scan_e[2]) / step**2
shift_R = -(scan_e[2] - scan_e[0]) / (2 * step) / curvature
slope_mu = (scan_mu[2] - scan_mu[0]) / (2 * step)
assert curvature > 0 and abs(shift_R) < 2 * step


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Two-level gap Delta", model_gap, "hartree", 2)
show("Two-level coupling beta", model_coupling, "hartree", 2)
show("Two-level transfer", model_t, "electron")
show("B-N distance R", R, "bohr")
show("B-N distance R, converted", R * ANGSTROM, "angstrom")
show("N-H distance", np.hypot(geom[1], geom[2]), "bohr")
show("B-H distance", np.hypot(geom[3], geom[4]), "bohr")
show("Full-charge dipole eR", R, "e bohr")
show("Full-charge dipole eR, converted", R * DEBYE, "debye", 2)
show("Adduct dipole, HF", mu, "e bohr")
show("Adduct dipole, HF, converted", mu * DEBYE, "debye", 2)
show("Adduct dipole from HF energy in field", mu_field, "e bohr")
show("Adduct dipole, MP2", mu_mp2, "e bohr")
show("Adduct dipole, MP2, converted", mu_mp2 * DEBYE, "debye", 2)
show("Naive transfer mu/(eR), HF", naive_t, "electron")
show("Naive transfer mu/(eR), MP2", mu_mp2 / R, "electron")
show("Frozen NH3 dipole", mu_d, "e bohr")
show("Frozen BH3 dipole", mu_a, "e bohr")
show("Frozen-pair dipole", mu_frozen, "e bohr")
show("Dipole change on binding", delta_mu, "e bohr")
show("Dipole change from planes", delta_mu_planes, "e bohr")
show("Total density change, grid error", q[-1], "electron", 5)
show("Largest plane transfer q", q_max, "electron")
show("Position of largest q", z_max, "bohr", 1)
show("Midplane transfer q(R/2)", q_mid, "electron")
show("Density-weight transfer t", t_density, "electron")
show("Transfer part tR", t_density * R, "e bohr")
show("NH3 polarization p_D", p_d, "e bohr")
show("BH3 polarization p_A", p_a, "e bohr")
show("Total polarization p_D+p_A", p_d + p_a, "e bohr")
show("Polarization needed if t=1", delta_mu - R, "e bohr")
show("IAO charge on N", charges[0], "e")
show("IAO mean charge on H of NH3", charges[2:5].mean(), "e")
show("IAO charge on B", charges[1], "e")
show("IAO mean charge on H of BH3", charges[5:8].mean(), "e")
show("IAO transfer from NH3", t_iao, "electron")
show("B-N pair electrons on BH3", bond_on_borane, "electron")
show("Dipole of IAO point charges", mu_points, "e bohr")
show("MP2 minus HF dipole", mu_mp2 - mu, "e bohr")
show("HF dipole in 6-31G*", scan_mu[1], "e bohr")
show("Large minus small basis dipole", mu - scan_mu[1], "e bohr")
show("MP2 rigid-fragment shift of R, rough estimate", shift_R, "bohr")
show("Dipole slope with R, small basis", slope_mu, "e")
show("Dipole effect of R shift, rough estimate", slope_mu * shift_R, "e bohr")
print("all good")
```

Printed output:

```
Two-level gap Delta: 0.40 hartree
Two-level coupling beta: 0.30 hartree
Two-level transfer: 0.445 electron
B-N distance R: 3.195 bohr
B-N distance R, converted: 1.691 angstrom
N-H distance: 1.898 bohr
B-H distance: 2.284 bohr
Full-charge dipole eR: 3.195 e bohr
Full-charge dipole eR, converted: 8.12 debye
Adduct dipole, HF: 2.068 e bohr
Adduct dipole, HF, converted: 5.26 debye
Adduct dipole from HF energy in field: 2.068 e bohr
Adduct dipole, MP2: 2.054 e bohr
Adduct dipole, MP2, converted: 5.22 debye
Naive transfer mu/(eR), HF: 0.647 electron
Naive transfer mu/(eR), MP2: 0.643 electron
Frozen NH3 dipole: 0.613 e bohr
Frozen BH3 dipole: 0.269 e bohr
Frozen-pair dipole: 0.882 e bohr
Dipole change on binding: 1.187 e bohr
Dipole change from planes: 1.187 e bohr
Total density change, grid error: 0.00001 electron
Largest plane transfer q: 0.243 electron
Position of largest q: -0.3 bohr
Midplane transfer q(R/2): 0.177 electron
Density-weight transfer t: 0.149 electron
Transfer part tR: 0.475 e bohr
NH3 polarization p_D: 0.284 e bohr
BH3 polarization p_A: 0.428 e bohr
Total polarization p_D+p_A: 0.712 e bohr
Polarization needed if t=1: -2.008 e bohr
IAO charge on N: -0.461 e
IAO mean charge on H of NH3: 0.294 e
IAO charge on B: -0.238 e
IAO mean charge on H of BH3: -0.061 e
IAO transfer from NH3: 0.421 electron
B-N pair electrons on BH3: 0.426 electron
Dipole of IAO point charges: 2.047 e bohr
MP2 minus HF dipole: -0.015 e bohr
HF dipole in 6-31G*: 2.191 e bohr
Large minus small basis dipole: -0.123 e bohr
MP2 rigid-fragment shift of R, rough estimate: -0.039 bohr
Dipole slope with R, small basis: -0.351 e
Dipole effect of R shift, rough estimate: 0.014 e bohr
all good
```
